# DFTB3 third-order energy and Hamiltonian shift from charge-dependent Hubbard parameters: a program that tests the result

```python
# DFTB3 third-order term. dq_a = Mulliken electron population minus reference (electrons > 0).
# U = d2E/dn2, Ud = d3E/dn3 of the relaxed free atom; gamma_ab = Coulomb integral of densities
# tau^3 exp(-tau r)/(8 pi), tau = 16U/5; Gam_ab = (d gamma_ab/dU_a) Ud_a (a != b), Gam_aa = Ud_a/2.
# Under test: E2 = 1/2 sum dq_a dq_b gamma_ab, E3 = 1/3 sum dq_a^2 dq_b Gam_ab (on-site Ud dq^3/6),
# H = H0 + S (V_a+V_b)/2, V_a = sum_c gamma_ac dq_c + (2 dq_a dq_c Gam_ac + dq_c^2 Gam_ca)/3.
# Atomic units inside, eV and angstrom printed.
import numpy as np, sympy as sp, mpmath as mp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.optimize import minimize
from pyscf import gto, dft, scf

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10

# ---------- spherical spin-unpolarised PBE atom with fractional valence occupation ----------
class Atom:
    def __init__(self, sym, n0, emin, ratio, ns, npf):
        bas = [[0, [emin * ratio**k, 1.0]] for k in range(ns)] + [[1, [emin * ratio**k, 1.0]] for k in range(npf)]
        m = self.mol = gto.M(atom=sym + ' 0 0 0', basis={sym: bas}, spin=n0 % 2, verbose=0)
        self.n0, self.S = n0, m.intor('int1e_ovlp')
        self.h = m.intor('int1e_kin') + m.intor('int1e_nuc')
        self.eri, self.r2 = m.intor('int2e', aosym='s8'), m.intor('int1e_r2')
        self.grid = dft.gen_grid.Grids(m)
        self.grid.atom_grid, self.grid.prune = (120, 26), None
        self.grid.build()
        self.ni = dft.numint.NumInt()
        loc = m.ao_loc_nr()
        self.s = np.array([loc[i] for i in range(m.nbas) if m.bas_angular(i) == 0])
        self.p = np.array([loc[i] for i in range(m.nbas) if m.bas_angular(i) == 1], dtype=int)
        w, v = eigh(self.S)
        self.X = v / np.sqrt(w)
        self.F0 = self.energy_fock(scf.hf.init_guess_by_minao(m))[1]
        self.ref = self.solve(n0)
        self.F0 = self.ref['F']
    def energy_fock(self, D):
        J = scf.hf.dot_eri_dm(self.eri, D, hermi=1, with_j=True, with_k=False)[0]
        _, exc, vxc = self.ni.nr_rks(self.mol, self.grid, 'PBE', D)
        return np.sum(D * (self.h + 0.5 * J)) + exc, self.h + J + vxc
    def density(self, F, n):
        core, val = np.zeros_like(F), np.zeros_like(F)
        ss = np.ix_(self.s, self.s)
        c = eigh(F[ss], self.S[ss])[1]
        if len(self.p) == 0:
            val[ss] = np.outer(c[:, 0], c[:, 0])
        else:
            core[ss] = 2 * c[:, :2] @ c[:, :2].T
            pp = np.ix_(self.p, self.p)
            c = eigh(F[pp], self.S[pp])[1][:, 0]
            for k in range(3):
                val[np.ix_(self.p + k, self.p + k)] = np.outer(c, c) / 3
        return core + n * val, val
    def solve(self, n):
        D, val = self.density(self.F0, n)
        Fs, errs, old = [], [], 0.0
        for it in range(60):
            E, F = self.energy_fock(D)
            eps = np.sum(val * F)
            com = F @ D @ self.S
            err = (self.X.T @ (com - com.T) @ self.X).ravel()
            if it > 2 and abs(eps - old) < 1e-9 and abs(err).max() < 1e-6:
                return dict(E=E, eps=eps, F=F, D=D, val=val, rms=np.sqrt(np.sum(val * self.r2)))
            old = eps
            Fs, errs = (Fs + [F])[-6:], (errs + [err])[-6:]
            B = np.array(errs) @ np.array(errs).T
            d = np.sqrt(np.diag(B))
            c = np.linalg.lstsq(B / np.outer(d, d), 1 / d, rcond=1e-12)[0] / d
            D, val = self.density(np.tensordot(c / c.sum(), np.array(Fs), 1), n)
        raise AssertionError('atomic SCF not converged')

STEP, KS = 0.05, np.arange(-3, 4)
def derivs(y):  # first three derivatives at the centre of the 7-point interpolating polynomial
    c = np.polynomial.polynomial.polyfit(KS, np.array(y) - y[3], 6)
    return c[1] / STEP, 2 * c[2] / STEP**2, 6 * c[3] / STEP**3
def hubbard(at):
    r = [at.solve(at.n0 + k * STEP) for k in KS]
    froz = [at.energy_fock(at.ref['D'] + k * STEP * at.ref['val'])[0] for k in KS]
    return derivs([x['eps'] for x in r]), derivs([x['E'] for x in r]), derivs(froz), (r[0]['rms'], r[-1]['rms'])

U, Ud, atoms = {}, {}, {}
print(f'occupation step {STEP}; basis 0.02*2.2^k, check basis 0.03*2.5^k (bohr^-2)')
for sym, n0, big, small in [('H', 1, (14, 0), (12, 0)), ('O', 4, (18, 12), (15, 10))]:
    at = atoms[sym] = Atom(sym, n0, 0.02, 2.2, *big)
    de, dE, dF, rms = hubbard(at)
    de2 = hubbard(Atom(sym, n0, 0.03, 2.5, *small))[0]
    U[sym], Ud[sym] = de[0], de[1]
    assert abs(dE[0] - at.ref['eps']) < 1e-6 and abs(dE[1] - de[0]) < 1e-5 and abs(dE[2] - de[1]) < 1e-4
    assert abs(de2[0] - de[0]) < 2e-3 and abs(de2[1] - de[1]) < 2e-3
    assert abs(dF[0] - at.ref['eps']) < 1e-6 and dF[1] > de[0]
    assert de[1] < 0 and dF[2] - de[1] > 0.1 and rms[1] > rms[0]
    print(f"{sym}: eps = {at.ref['eps']*EV:.4f} eV, U = {de[0]*EV:.4f} eV, tau = {3.2*de[0]/ANG:.4f} 1/A")
    print(f'{sym}: Ud from eps = {de[1]*EV:.4f} eV ({de[1]:.4f} hartree), d3E/dn3 = {dE[2]*EV:.4f} eV')
    print(f'{sym}: Ud/6 = {de[1]*EV/6:.4f} eV; check basis U = {de2[0]*EV:.3f}, Ud = {de2[1]*EV:.3f} eV')
    print(f'{sym}: frozen orbitals d2E = {dF[1]*EV:.3f} eV, d3E = {dF[2]*EV:.3f} eV')
    print(f'{sym}: valence rms radius {rms[0]*ANG:.4f} A (dn=-0.15), {rms[1]*ANG:.4f} A (dn=+0.15)')
print('O charging E-E0-eps*dq (eV): dq, PBE, U dq^2/2, plus Ud dq^3/6, plus Ud dq^3/2')
for dq in (-1.0, -0.5, 0.5):
    o = atoms['O']
    true = o.solve(4 + dq)['E'] - o.ref['E'] - o.ref['eps'] * dq
    e2 = 0.5 * U['O'] * dq**2
    e3, en = e2 + Ud['O'] * dq**3 / 6, e2 + Ud['O'] * dq**3 / 2
    assert abs(true - e3) < 0.5 * abs(true - e2) and abs(true - e3) < 0.5 * abs(true - en)
    print(f'  {dq:+.1f}  {true*EV:.4f}  {e2*EV:.4f}  {e3*EV:.4f}  {en*EV:.4f}')

# ---------- gamma and its Hubbard derivative: closed forms against Fourier quadrature ----------
def fpart(a, b, R):
    D = a * a - b * b
    return a * b**4 / (2 * D**2) - (b**6 - 3 * a * a * b**4) / (D**3 * R)
def gamma(Ua, Ub, R, exp=np.exp):
    a, b = 16 * Ua / 5, 16 * Ub / 5
    if a == b:
        x = a * R
        return (1 - exp(-x) * (1 + 11 * x / 16 + 3 * x**2 / 16 + x**3 / 48)) / R
    return 1 / R - exp(-a * R) * fpart(a, b, R) - exp(-b * R) * fpart(b, a, R)
def dgamma(Ua, Ub, R):
    a, b = 16 * Ua / 5, 16 * Ub / 5
    if a == b:
        x = a * R
        return np.exp(-x) * (0.5 + x / 2 + x**2 / 5 + x**3 / 30)
    D = a * a - b * b
    t = 12 * a**3 * b**4 / (D**4 * R)
    ds = (np.exp(-a * R) * (-R * fpart(a, b, R) - b**4 * (3 * a * a + b * b) / (2 * D**3) - t)
          + np.exp(-b * R) * (-2 * a**3 * b**3 / D**3 + t))
    return -3.2 * ds
def gamma_quad(Ua, Ub, R):
    a, b = 3.2 * Ua, 3.2 * Ub
    f = lambda k: a**4 / (a*a + k*k)**2 * b**4 / (b*b + k*k)**2 * np.sinc(k * R / np.pi)
    return 2 / np.pi * sum(quad(f, lo, hi, epsabs=1e-14, epsrel=1e-12, limit=300)[0]
                           for lo, hi in ((0, 5), (5, 30), (30, 200)))
ff = quad(lambda r: 0.5 * 1.3**3 * r * r * np.exp(-1.3 * r) * np.sinc(0.9 * r / np.pi), 0, 60, limit=200)[0]
assert abs(ff - 1.3**4 / (1.3**2 + 0.9**2)**2) < 1e-9
assert abs(gamma_quad(0.4, 0.4, 0.0) - 0.4) < 1e-10
fd = lambda Ua, Ub, R: (gamma_quad(Ua + 1e-4, Ub, R) - gamma_quad(Ua - 1e-4, Ub, R)) / 2e-4
for Ua, Ub, R in [(0.5, 0.3, 1.0), (0.3, 0.5, 2.5), (0.4, 0.4, 0.7), (0.4, 0.4, 3.0), (U['O'], U['H'], 1.9)]:
    assert abs(gamma(Ua, Ub, R) - gamma_quad(Ua, Ub, R)) < 1e-10
    assert abs(dgamma(Ua, Ub, R) - fd(Ua, Ub, R)) < 1e-6
assert abs(fd(0.4, 0.4, 0.0) - 0.5) < 1e-6
print(f'd gamma/dU_a at R=0, equal U, by quadrature = {fd(0.4, 0.4, 0.0):.6f}')

# ---------- symbolic: tensor sum, gradient and Hessian for three atoms ----------
x, ud = sp.symbols('x0:3'), sp.symbols('u0:3')
Gs = sp.Matrix(3, 3, lambda a, b: ud[a] / 2 if a == b else sp.Symbol(f'G{a}{b}'))
T = lambda a, b, c: (ud[a] if c == a else 0) if a == b else (Gs[a, b] if c == a else Gs[b, a] if c == b else 0)
rg = range(3)
E3s = sum(T(a, b, c) * x[a] * x[b] * x[c] for a in rg for b in rg for c in rg) / 6
assert sp.expand(E3s - sum(x[a]**2 * x[b] * Gs[a, b] for a in rg for b in rg) / 3) == 0
assert sp.expand(E3s.diff(x[0]) - sum(2 * x[0] * x[c] * Gs[0, c] + x[c]**2 * Gs[c, 0] for c in rg) / 3) == 0
assert sp.expand(E3s.diff(x[0], x[1]) - 2 * (x[0] * Gs[0, 1] + x[1] * Gs[1, 0]) / 3) == 0
assert sp.expand(E3s.diff(x[0], 2) - ud[0] * x[0] - 2 * (x[1] * Gs[0, 1] + x[2] * Gs[0, 2]) / 3) == 0

def kernels(Us, Uds, R):
    n = len(Us)
    g = np.array([[Us[a] if a == b else gamma(Us[a], Us[b], R[a][b]) for b in range(n)] for a in range(n)])
    G = np.array([[Uds[a] / 2 if a == b else dgamma(Us[a], Us[b], R[a][b]) * Uds[a] for b in range(n)] for a in range(n)])
    return g, G
E2 = lambda g, q: 0.5 * q @ g @ q
E3 = lambda G, q: q**2 @ G @ q / 3
V3 = lambda G, q: (2 * q * (G @ q) + G.T @ q**2) / 3
mp.mp.dps = 60
def charging(Us, Uds, R, q, scale):  # straight-path integral with the full nonlinear gamma(U(q))
    tot = mp.mpf(0)
    for t, w in zip(*np.polynomial.legendre.leggauss(6)):
        lam = (mp.mpf(t) + 1) / 2
        u = [mp.mpf(Us[a]) + mp.mpf(Uds[a]) * lam * scale * q[a] for a in range(len(q))]
        for a in range(len(q)):
            for b in range(len(q)):
                gab = u[a] if a == b else gamma(u[a], u[b], mp.mpf(R[a][b]), mp.exp)
                tot += mp.mpf(w) / 2 * (1 - lam) * gab * q[a] * q[b] * scale**2
    return tot
def cubic_part(*arg):
    s = mp.mpf('1e-3')
    return float((charging(*arg, s) - charging(*arg, -s)) / (2 * s**3))

# ---------- O-H pair with chosen charges ----------
Rp, q = 1.0 / ANG, np.array([1.2, -0.2])
Us, Uds, Rm = [U['O'], U['H']], [Ud['O'], Ud['H']], [[0, Rp], [Rp, 0]]
g, G = kernels(Us, Uds, Rm)
path3 = cubic_part(Us, Uds, Rm, q)
assert abs(path3 - E3(G, q)) < 1e-7
sa, sb = 1e-3, -2e-3   # potential on O: O charged first minus H charged first
gap = quad(lambda y: gamma(Us[0] + Uds[0] * sa, Us[1] + Uds[1] * y, Rp) - gamma(Us[0], Us[1] + Uds[1] * y, Rp), 0, sb)[0]
assert abs(gap / (sa * sb) / G[0, 1] - 1) < 5e-3 and abs(G[0, 1]) > 1e-3
print(f'pair: R = {Rp*ANG:.2f} A, dq_O = {q[0]:+.1f}, dq_H = {q[1]:+.1f}, gamma_OH = {g[0,1]*EV:.4f} eV')
print(f'pair: dgamma/dU_O = {G[0,1]/Uds[0]:.5f}, dgamma/dU_H = {G[1,0]/Uds[1]:.5f}')
print(f'pair: Gam_OO = {G[0,0]*EV:.4f}, Gam_HH = {G[1,1]*EV:.4f} eV')
print(f'pair: Gam_OH = {G[0,1]*EV:.4f}, Gam_HO = {G[1,0]*EV:.4f} eV')
print(f'pair: path gap/(dq_O dq_H) at small charge = {gap/(sa*sb)*EV:.4f} eV')
print(f'pair: E3 on-site O = {q[0]**3*G[0,0]/3*EV:.4f}, on-site H = {q[1]**3*G[1,1]/3*EV:.4f} eV')
print(f'pair: E3 OH term = {q[0]**2*q[1]*G[0,1]/3*EV:.4f}, HO term = {q[1]**2*q[0]*G[1,0]/3*EV:.4f} eV')
print(f'pair: E2 = {E2(g,q)*EV:.4f} eV, E3 = {E3(G,q)*EV:.4f} eV ({E3(G,q):.5f} hartree)')
print(f'pair: cubic part of charging integral = {path3*EV:.4f} eV')
print(f'pair: V2_O = {(g@q)[0]*EV:.4f}, V2_H = {(g@q)[1]*EV:.4f} eV')
print(f'pair: V3_O = {V3(G,q)[0]*EV:.4f}, V3_H = {V3(G,q)[1]*EV:.4f}, Ud_O dq_O^2/2 = {Uds[0]*q[0]**2/2*EV:.4f} eV')
lin = q[0] * G[0, 1] + q[1] * G[1, 0]
print(f'pair: Hessian_OH = {(g[0,1]+2*lin/3)*EV:.4f} eV, linearised gamma_OH(q) = {(g[0,1]+lin)*EV:.4f} eV')

# ---------- three-site, four-orbital, four-electron self-consistent model ----------
rB, rC, ang = 1.0, 1.1, 105.0
xyz = np.array([[0, 0], [rB, 0], [rC * np.cos(np.radians(ang)), rC * np.sin(np.radians(ang))]]) / ANG
Rm = np.linalg.norm(xyz[:, None] - xyz[None], axis=2)
Us, Uds = [U['O'], U['H'], U['H']], [Ud['O'], Ud['H'], Ud['H']]
g, G = kernels(Us, Uds, Rm)
site, q0, e0, K = np.array([0, 0, 1, 2]), np.array([2., 1., 1.]), np.array([-10., -9., -6.5, -6.5]), 1.75
S = np.array([[1, 0, .4, .3], [0, 1, .3, -.35], [.4, .3, 1, .1], [.3, -.35, .1, 1]])
H0 = K * S * (e0[:, None] + e0[None]) / 2 / EV
np.fill_diagonal(H0, e0 / EV)
charges = lambda P: np.bincount(site, np.diag(P @ S)) - q0
energy = lambda P, Gm=G: np.sum(P * H0) + E2(g, charges(P)) + E3(Gm, charges(P))
def ham(dq, Gm=G):  # expanded matrix-element form of the shift
    H = H0.copy()
    for m, a in enumerate(site):
        for n, b in enumerate(site):
            H[m, n] += S[m, n] * np.sum(dq * ((g[a] + g[b]) / 2 + (dq[a] * Gm[a] + dq[b] * Gm[b]) / 3
                                              + dq * (Gm[:, a] + Gm[:, b]) / 6))
    return H
def ham_kernel(dq):  # non-variational shift V_a = sum_c gamma_ac(q) dq_c
    V = ((g + dq[:, None] * G + (dq[:, None] * G).T) @ dq)[site]
    return H0 + S * (V[:, None] + V[None]) / 2
def scc(occ, hfun):
    dq = np.zeros(3)
    for it in range(2000):
        e, c = eigh(hfun(dq), S)
        P = (c * occ) @ c.T
        if abs(charges(P) - dq).max() < 1e-13:
            return P, e, dq
        dq = dq + 0.3 * (charges(P) - dq)
    raise AssertionError('SCC not converged')
assert abs(cubic_part(Us, Uds, Rm, np.array([0.9, -0.5, 0.2])) - E3(G, np.array([0.9, -0.5, 0.2]))) < 1e-7
Pr = np.random.default_rng(1).normal(size=(4, 4)) * 0.5 + np.eye(4)
Pr = (Pr + Pr.T) / 2
for m in range(4):
    for n in range(4):
        dP = np.zeros((4, 4)); dP[m, n] += 5e-5; dP[n, m] += 5e-5
        assert abs((energy(Pr + dP) - energy(Pr - dP)) / 2e-4 - ham(charges(Pr))[m, n]) < 1e-8
occ = np.array([2., 2., 0., 0.])
P, e, dq = scc(occ, ham)
V = g @ dq + V3(G, dq)
assert abs(ham(dq) - H0 - S * (V[site][:, None] + V[site][None]) / 2).max() < 1e-13
C0 = eigh(H0, S)[1]
def rotated(k):
    A = np.zeros((4, 4)); A[2:, :2] = k.reshape(2, 2)
    c = (C0 @ expm(A - A.T))[:, :2]
    return 2 * c @ c.T
res = minimize(lambda k: energy(rotated(k)), np.zeros(4), method='BFGS', jac='3-point', options={'gtol': 1e-9})
assert abs(res.fun - energy(P)) < 1e-9 and abs(charges(rotated(res.x)) - dq).max() < 1e-5
df = np.array([0, 1e-4, 0, 0])
janak = (energy(scc(occ + df, ham)[0]) - energy(scc(occ - df, ham)[0])) / 2e-4
assert abs(janak - e[1]) < 1e-7
assert abs(occ @ e - V @ q0 - E2(g, dq) - 2 * E3(G, dq) - energy(P)) < 1e-11
Pw, ew, dqw = scc(occ, ham_kernel)
assert energy(Pw) - energy(P) > 1e-8
P2, e2nd, dq2 = scc(occ, lambda d: ham(d, 0 * G))
f4 = lambda v, s=1.0: ' '.join(f'{t*s:.4f}' for t in v)
print(f'model: R_AB = {rB} A, R_AC = {rC} A, angle = {ang} deg, R_BC = {Rm[1,2]*ANG:.4f} A, K = {K}')
print(f'model: levels A1 A2 B C = {e0} eV, reference populations {q0}')
print(f'model: S A1B A1C A2B A2C BC = {S[0,2]} {S[0,3]} {S[1,2]} {S[1,3]} {S[2,3]}')
print(f'model: gamma AB AC BC = {f4([g[0,1], g[0,2], g[1,2]], EV)} eV')
print(f'model: Gam AB AC BA CA BC = {f4([G[0,1], G[0,2], G[1,0], G[2,0], G[1,2]], EV)} eV')
print(f'model: dq second order = {f4(dq2)}, HOMO = {e2nd[1]*EV:.4f} eV')
print(f'model: dq third order  = {f4(dq)}, HOMO = {e[1]*EV:.4f} eV')
print(f'model: dE/df_HOMO = {janak*EV:.4f} eV')
print(f'model: V2 = {f4(g@dq, EV)} eV, V3 = {f4(V3(G,dq), EV)} eV')
print(f'model: tr(P H0) = {np.sum(P*H0)*EV:.4f}, E2 = {E2(g,dq)*EV:.4f}, E3 = {E3(G,dq)*EV:.4f} eV')
print(f'model: E(SCC) = {energy(P)*EV:.6f} eV, E(direct minimum) = {res.fun*EV:.6f} eV')
print(f'model: sum f eps = {occ@e*EV:.4f} eV, sum V q0 = {V@q0*EV:.4f} eV')
print(f'model: gamma(q) dq shift: dq = {f4(dqw)}, E above minimum = {(energy(Pw)-energy(P))*EV:.6f} eV')
print('tests ok')
```

Output:

```
occupation step 0.05; basis 0.02*2.2^k, check basis 0.03*2.5^k (bohr^-2)
H: eps = -6.4926 eV, U = 11.4188 eV, tau = 2.5376 1/A
H: Ud from eps = -5.1128 eV (-0.1879 hartree), d3E/dn3 = -5.1129 eV
H: Ud/6 = -0.8521 eV; check basis U = 11.419, Ud = -5.110 eV
H: frozen orbitals d2E = 13.284 eV, d3E = 1.672 eV
H: valence rms radius 0.9618 A (dn=-0.15), 1.0730 A (dn=+0.15)
O: eps = -9.0376 eV, U = 13.4803 eV, tau = 2.9957 1/A
O: Ud from eps = -4.3028 eV (-0.1581 hartree), d3E/dn3 = -4.3028 eV
O: Ud/6 = -0.7171 eV; check basis U = 13.480, Ud = -4.305 eV
O: frozen orbitals d2E = 19.293 eV, d3E = 0.088 eV
O: valence rms radius 0.7529 A (dn=-0.15), 0.7968 A (dn=+0.15)
O charging E-E0-eps*dq (eV): dq, PBE, U dq^2/2, plus Ud dq^3/6, plus Ud dq^3/2
  -1.0  7.4010  6.7402  7.4573  8.8916
  -0.5  1.7707  1.6850  1.7747  1.9540
  +0.5  1.5897  1.6850  1.5954  1.4161
d gamma/dU_a at R=0, equal U, by quadrature = 0.500000
pair: R = 1.00 A, dq_O = +1.2, dq_H = -0.2, gamma_OH = 10.0151 eV
pair: dgamma/dU_O = 0.20703, dgamma/dU_H = 0.32054
pair: Gam_OO = -2.1514, Gam_HH = -2.5564 eV
pair: Gam_OH = -0.8908, Gam_HO = -1.6389 eV
pair: path gap/(dq_O dq_H) at small charge = -0.8915 eV
pair: E3 on-site O = -1.2392, on-site H = 0.0068 eV
pair: E3 OH term = 0.0855, HO term = -0.0262 eV
pair: E2 = 7.5306 eV, E3 = -1.1731 eV (-0.04311 hartree)
pair: cubic part of charging integral = -1.1731 eV
pair: V2_O = 14.1733, V2_H = 9.7344 eV
pair: V3_O = -2.9774, V3_H = -0.2676, Ud_O dq_O^2/2 = -3.0980 eV
pair: Hessian_OH = 9.5210 eV, linearised gamma_OH(q) = 9.2739 eV
model: R_AB = 1.0 A, R_AC = 1.1 A, angle = 105.0 deg, R_BC = 1.6672 A, K = 1.75
model: levels A1 A2 B C = [-10.   -9.   -6.5  -6.5] eV, reference populations [2. 1. 1.]
model: S A1B A1C A2B A2C BC = 0.4 0.3 0.3 -0.35 0.1
model: gamma AB AC BC = 10.0151 9.6578 7.5265 eV
model: Gam AB AC BA CA BC = -0.8908 -0.7876 -1.6389 -1.4584 -0.6484 eV
model: dq second order = 0.4882 -0.2573 -0.2308, HOMO = -8.5837 eV
model: dq third order  = 0.5484 -0.2870 -0.2614, HOMO = -8.8504 eV
model: dE/df_HOMO = -8.8504 eV
model: V2 = 1.9937 0.2477 0.1513 eV, V3 = -0.5565 -0.1751 -0.1645 eV
model: tr(P H0) = -40.9600, E2 = 0.4913, E3 = -0.0706 eV
model: E(SCC) = -40.539278 eV, E(direct minimum) = -40.539278 eV
model: sum f eps = -37.2554 eV, sum V q0 = 2.9339 eV
model: gamma(q) dq shift: dq = 0.6621 -0.3421 -0.3201, E above minimum = 0.032297 eV
tests ok
```
